# Kimball's tails of the structure factor and the momentum distribution: test program

```python
# Result under test (Hartree atomic units), uniform unpolarized electron gas:
#   S(q) - 1 -> -8 pi n g(0) / q^4          static structure factor
#   n_k      ->  8 pi^2 n^2 g(0) / k^8      occupation of a plane wave, one spin
# n: density, g(0): spin-summed pair distribution at zero separation.
# Roads: Coulomb waves (cusp), quadrature (Fourier tails), explicit sums over
# first-order double excitations of 14 electrons in a periodic cube, and
# plane-wave diagonalization of two electrons in a periodic cube.
import numpy as np
import mpmath as mp
from scipy.linalg import eigh

pi = np.pi

# ---------- cusp of the relative motion, from regular Coulomb waves ----------
# -u'' + l(l+1)u/r^2 + u/r = p^2 u has the solution F_l(eta=1/(2p), p r)
print("Slope of ln[u/r^(l+1)] at r -> 0 (1/bohr)")
for l in (0, 1):
    for p in (0.7, 1.5):
        h = 1e-4
        reduced = [mp.coulombf(l, 1 / (2 * p), p * r) / mp.mpf(r) ** (l + 1)
                   for r in (h, 2 * h)]
        slope = float((reduced[1] - reduced[0]) / (h * reduced[0]))
        print(f"  l={l}, relative momentum {p} 1/bohr: {slope:.4f}")
        assert abs(slope - 1 / (2 * (l + 1))) < 1e-3

# ---------- Fourier tails of odd and even powers of r ----------
nodes, weights = np.polynomial.legendre.leggauss(500)
r_grid, r_weight = 4 * (nodes + 1), 4 * weights


def radial_transform(values, q):
    return 4 * pi / q * np.sum(r_weight * r_grid * values * np.sin(q * r_grid))


q_test = 20.0
gauss = np.exp(-r_grid ** 2)
odd_tail = radial_transform(r_grid * gauss, q_test)
even_tail = radial_transform(r_grid ** 2 * gauss, q_test)
odd_law = -8 * pi / q_test ** 4 - 96 * pi / q_test ** 6   # from r - r^3
print(f"Transform of r exp(-r^2) at q=20: {odd_tail:.5e}, law {odd_law:.5e}")
print(f"Transform of r^2 exp(-r^2) at q=20: below 1e-10: {abs(even_tail) < 1e-10}")
assert abs(odd_tail / odd_law - 1) < 3e-3
assert abs(even_tail) < 1e-10

# ---------- density shared by both periodic models ----------
r_s = 2.0
density = 3 / (4 * pi * r_s ** 3)
k_fermi = (3 * pi ** 2 * density) ** (1 / 3)
print(f"r_s = {r_s:.1f} bohr, n = {density:.6f} bohr^-3, k_F = {k_fermi:.4f} 1/bohr")

# ---------- 14 electrons, first-order wavefunction, explicit sums ----------
occ_int = np.array([[0, 0, 0], [1, 0, 0], [-1, 0, 0], [0, 1, 0],
                    [0, -1, 0], [0, 0, 1], [0, 0, -1]])
n_el = 2 * len(occ_int)
vol14 = n_el / density
unit14 = 2 * pi / vol14 ** (1 / 3)
occ = unit14 * occ_int
k_i, k_j = occ[:, None, :], occ[None, :, :]
g_det = 1 - 2 * (len(occ) / vol14) ** 2 / density ** 2


def sq(vec):
    return np.sum(vec ** 2, axis=-1)


def structure_first_order(q):
    """Opposite- and parallel-spin parts of S(q)-1 at first order."""
    gap = 0.5 * (sq(k_i + q) + sq(k_j - q) - sq(k_i) - sq(k_j))
    direct = 4 * pi / sq(q)
    exchange = 4 * pi / sq(k_i + q - k_j)
    opposite = -2 / n_el * 2 * np.sum(direct / (vol14 * gap))
    parallel = -2 / n_el * 2 * np.sum((direct - exchange) / (vol14 * gap))
    return opposite, parallel


def occupation_second_order(k):
    """Opposite- and parallel-spin parts of n_k (one spin), k unoccupied."""
    gap = 0.5 * (sq(k) + sq(k_i + k_j - k) - sq(k_i) - sq(k_j))
    direct = 4 * pi / sq(k - k_i) / (vol14 * gap)
    exchange = 4 * pi / sq(k - k_j) / (vol14 * gap)
    return np.sum(direct ** 2), 0.5 * np.sum((direct - exchange) ** 2)


def structure_determinant(q_int):
    occupied = {tuple(v) for v in occ_int}
    hits = sum(tuple(v + np.array(q_int)) in occupied for v in occ_int)
    return 1 - 2 * hits / n_el


far = unit14 * np.array([200.0, 0, 0])
far_len = np.sqrt(sq(far))
s_opp, s_par = structure_first_order(far)
n_opp, n_par = occupation_second_order(far)
n_opp_half, n_par_half = occupation_second_order(far / 2)
ratio_s14 = s_opp / (-8 * pi * density * g_det / far_len ** 4)
ratio_n14 = n_opp / (8 * pi ** 2 * density ** 2 * g_det / far_len ** 8)
ratio_par = s_par / (8 * pi * density * np.mean(sq(occ)) / far_len ** 6)
power_par = np.log2(n_par_half / n_par)
s_det_in, s_det_out = structure_determinant((1, 0, 0)), structure_determinant((3, 0, 0))
print(f"14 electrons: determinant g(0) = {g_det:.4f}, wavevector {far_len:.2f} 1/bohr")
print(f"  determinant S at 1 and 3 lattice units: {s_det_in:.4f}, {s_det_out:.4f}")
print(f"  opposite spin, sum/tail law: S-1 {ratio_s14:.5f}, n_k {ratio_n14:.5f}")
print(f"  parallel spin, S-1 over 8 pi n <k^2>/q^6: {ratio_par:.5f}")
print(f"  parallel spin, decay power of n_k: {power_par:.4f}")
print(f"  parallel/opposite share: S-1 {s_par / s_opp:.2e}, n_k {n_par / n_opp:.2e}")
assert abs(ratio_s14 - 1) < 2e-3 and abs(ratio_n14 - 1) < 2e-3
assert abs(ratio_par - 1) < 1e-2 and abs(power_par - 10) < 0.02
assert s_det_in < 1 and s_det_out == 1

# ---------- two electrons in a periodic cube, plane-wave diagonalization ----------
# Relative Hamiltonian: G^2 on the diagonal, 4 pi/(V |G-G'|^2) off the diagonal.
volume = 2 / density
side = volume ** (1 / 3)
unit = 2 * pi / side
cut = 28                                    # basis radius in lattice units
axis = np.arange(-cut, cut + 1)
points = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)
points = points[np.sum(points ** 2, axis=1) <= cut ** 2]
norm2 = np.sum(points ** 2, axis=1)
canon = np.sort(np.abs(points), axis=1)
key = norm2 * 10 ** 6 + canon @ np.array([1, 100, 10 ** 4])
_, first, star, size = np.unique(key, return_index=True, return_inverse=True,
                                 return_counts=True)
star = star.ravel()
star_norm2 = norm2[first]
points_f, norm2_f = points.astype(float), norm2.astype(float)
ham = np.empty((len(size), len(size)))
for s, rep in enumerate(first):
    dist2 = norm2_f + norm2_f[rep] - 2 * (points_f @ points_f[rep])
    dist2[rep] = np.inf                     # uniform background removes G = G'
    ham[s] = np.bincount(star, 1 / dist2, minlength=len(size))
ham *= 4 * pi / (volume * unit ** 2) * np.sqrt(size[:, None] / size[None, :])
assert np.allclose(ham, ham.T, atol=1e-10)
ham[np.diag_indices(len(size))] += unit ** 2 * star_norm2


def ground_state(radius):
    m = int(np.sum(star_norm2 <= radius ** 2))
    energy, vec = eigh(ham[:m, :m], subset_by_index=[0, 0])
    coef = vec[:, 0] / np.sqrt(size[:m])    # amplitude of each plane wave
    return energy[0], coef, abs(np.sum(coef * size[:m]))


print(f"Two electrons: cube side {side:.4f} bohr, lattice unit {unit:.4f} 1/bohr")
print(f"  plane waves {len(points)}, symmetric combinations {len(size)}")
amp = {}
for radius in (14, 20, 28):
    energy, coef, amp[radius] = ground_state(radius)
    print(f"  cutoff {radius * unit:.2f} 1/bohr: energy {energy:.6f} hartree, "
          f"g(0) {amp[radius] ** 2 / 2:.5f}")
amp_limit = 2 * amp[28] - amp[14]           # linear in the inverse cutoff
amp_control = amp_limit + (amp[28] - amp_limit) * 28 / 20
g_zero = amp_limit ** 2 / 2
print(f"  extrapolated g(0) = {g_zero:.4f}")
print(f"  control cutoff, predicted/computed amplitude: {amp_control / amp[20]:.5f}")
assert abs(amp_control / amp[20] - 1) < 3e-3
assert g_zero < 0.45                        # clearly away from the determinant

cube = np.zeros((2 * cut + 1,) * 3)
cube[tuple((points + cut).T)] = coef[star]
width = 2 * cut + 1
print(f"  coefficients: 8 pi n g(0) = {8 * pi * density * g_zero:.5f} bohr^-4, "
      f"8 pi^2 n^2 g(0) = {8 * pi ** 2 * density ** 2 * g_zero:.6f} bohr^-8")
print("  lattice vector, length (1/bohr), S-1, S-1 over law, n_k, n_k over law")
found = {}
for vec in ((3, 0, 0), (6, 0, 0), (9, 0, 0), (12, 0, 0), (8, 8, 4)):
    x, y, z = vec
    length = unit * np.sqrt(x * x + y * y + z * z)
    s_minus_1 = np.sum(cube[x:, y:, z:] * cube[:width - x, :width - y, :width - z])
    n_k = cube[x + cut, y + cut, z + cut] ** 2
    s_ratio = s_minus_1 / (-8 * pi * density * g_zero / length ** 4)
    n_ratio = n_k / (8 * pi ** 2 * density ** 2 * g_zero / length ** 8)
    found[vec] = (s_minus_1, n_k, s_ratio, n_ratio)
    print(f"  {vec}: {length:.3f}, {s_minus_1:.4e}, {s_ratio:.4f}, "
          f"{n_k:.4e}, {n_ratio:.4f}")
for vec in ((12, 0, 0), (8, 8, 4)):
    assert abs(found[vec][2] - 1) < 0.02 and abs(found[vec][3] - 1) < 0.02
power_s = np.log2(found[(6, 0, 0)][0] / found[(12, 0, 0)][0])
power_n = np.log2(found[(6, 0, 0)][1] / found[(12, 0, 0)][1])
print(f"  decay powers between 6 and 12 units: S-1 {power_s:.3f}, n_k {power_n:.3f}")
assert abs(power_s - 4) < 0.1 and abs(power_n - 8) < 0.1

print("PASS")
```

Output:

```
Slope of ln[u/r^(l+1)] at r -> 0 (1/bohr)
  l=0, relative momentum 0.7 1/bohr: 0.5000
  l=0, relative momentum 1.5 1/bohr: 0.4999
  l=1, relative momentum 0.7 1/bohr: 0.2500
  l=1, relative momentum 1.5 1/bohr: 0.2499
Transform of r exp(-r^2) at q=20: -1.61977e-04, law -1.61792e-04
Transform of r^2 exp(-r^2) at q=20: below 1e-10: True
r_s = 2.0 bohr, n = 0.029842 bohr^-3, k_F = 0.9596 1/bohr
14 electrons: determinant g(0) = 0.5000, wavevector 161.72 1/bohr
  determinant S at 1 and 3 lattice units: 0.7143, 1.0000
  opposite spin, sum/tail law: S-1 1.00001, n_k 1.00014
  parallel spin, S-1 over 8 pi n <k^2>/q^6: 1.00018
  parallel spin, decay power of n_k: 10.0016
  parallel/opposite share: S-1 -4.29e-05, n_k 2.86e-05
Two electrons: cube side 4.0620 bohr, lattice unit 1.5468 1/bohr
  plane waves 91965, symmetric combinations 2308
  cutoff 21.66 1/bohr: energy -0.017778 hartree, g(0) 0.19039
  cutoff 30.94 1/bohr: energy -0.017779 hartree, g(0) 0.18720
  cutoff 43.31 1/bohr: energy -0.017779 hartree, g(0) 0.18506
  extrapolated g(0) = 0.1798
  control cutoff, predicted/computed amplitude: 0.99996
  coefficients: 8 pi n g(0) = 0.13486 bohr^-4, 8 pi^2 n^2 g(0) = 0.012643 bohr^-8
  lattice vector, length (1/bohr), S-1, S-1 over law, n_k, n_k over law
  (3, 0, 0): 4.641, -2.9898e-04, 1.0281, 6.2594e-08, 1.0646
  (6, 0, 0): 9.281, -1.8388e-05, 1.0117, 2.3361e-10, 1.0172
  (9, 0, 0): 13.922, -3.6109e-06, 1.0057, 9.0356e-12, 1.0083
  (12, 0, 0): 18.562, -1.1404e-06, 1.0039, 9.0232e-13, 1.0058
  (8, 8, 4): 18.562, -1.1405e-06, 1.0040, 9.0235e-13, 1.0058
  decay powers between 6 and 12 units: S-1 4.011, n_k 8.016
PASS
```
